# Why Rising Source-Access Resistance Makes GaN HEMT Transconductance Droop

Consider a transistor at one bias point. Let its intrinsic channel have transconductance \(g_0\), and let \(r\) be the resistance that a small change of current meets on its way from the source contact to the channel. With currents taken per unit gate width, \(g_0\) is in S/mm and \(r\) in Ω mm, so the one dimensionless combination is \(g_0r\). If no other element matters, the terminal transconductance must have the form

\[
g_m=g_0F(g_0r).
\]

This already restricts the explanation of droop, the fall of \(g_m\) at high current. If \(g_0\) and \(r\) are both independent of bias, so is \(g_m\). When \(g_0\) is constant, a constant source resistance lowers the transconductance but cannot bend it. With an ideal channel, whose \(g_0\) depends on neither gate nor drain voltage, and with no other bias-dependent element, droop requires \(r\) to change with current.

In the model below, of a GaN high-electron-mobility transistor (HEMT), a nonlinear access region is enough to cause droop. The model does not show how much of the droop in a given device has this cause.

## The function and the resistance in it

Let the transistor be in current saturation, with no output conductance and no gate leakage. Measure gate voltage from threshold. The applied voltage \(V_G\) is shared between the intrinsic channel, \(V_i\), and the source side, \(V_s\):

\[
V_G=V_i(I)+V_s(I).
\]

The same current \(I\) flows through both. Differentiating with respect to \(I\), and using \(g_m=dI/dV_G\) and \(g_i=dI/dV_i\), gives

\[
\frac1{g_m}=\frac1{g_i}+r,\qquad r=\frac{dV_s}{dI}.
\]

For the ideal channel, \(I=g_0V_i\) and \(g_i=g_0\), so

\[
g_m=\frac{g_0}{1+g_0r}.
\]

Thus \(F(z)=1/(1+z)\). The resistance in it is the differential one, not the ratio \(R=V_s/I\). Since \(V_s=RI\),

\[
r=R+I\frac{dR}{dI},
\]

and \(r\) exceeds \(R\) whenever \(R\) rises with current.

The slope of the droop follows from \(g_m=(1/g_0+r)^{-1}\). First, \(dg_m/dI=-g_m^2\,dr/dI\). Multiplying by \(dI/dV_G=g_m\) gives

\[
\frac{dg_m}{dV_G}=-g_m^3\frac{dr}{dI}.
\]

The slope is zero for constant \(r\) and negative for rising \(r\).

## Why the access resistance rises

Between the source contact and the gate lies an ungated length \(L\) of electron gas. Take its sheet density \(n\) as fixed, its field \(E\) as uniform and its temperature as constant. With \(e\), \(v\) and \(E\) as positive magnitudes, continuity requires

\[
I=env(E).
\]

In the ideal channel, carriers move at the saturation velocity \(v_s\), and the gate changes their density \(n_g\), so \(I=en_gv_s\). Equating the two currents gives \(v=v_sn_g/n\). The gate supplies more carriers to the channel but none to the access region, where the existing carriers must move faster.

For the access region, use the velocity law

\[
v=\frac{\mu E}{\left[1+(\mu E/v_s)^\beta\right]^{1/\beta}},
\]

where \(\mu\) is the low-field mobility and \(\beta\) sets how sharply the velocity saturates. Define \(y=\mu E/v_s\), \(I_s=env_s\) and \(x=I/I_s=v/v_s\). Raising the law to the power \(\beta\) gives

\[
x^\beta=\frac{y^\beta}{1+y^\beta}
\quad\Longrightarrow\quad
y^\beta=\frac{x^\beta}{1-x^\beta},
\]

so \(y=x(1-x^\beta)^{-1/\beta}\). The voltage along the region is \(LE=Lv_sy/\mu\). Because \(v_sx=I/(en)\), this equals \(R_0I(1-x^\beta)^{-1/\beta}\), with \(R_0=L/(en\mu)\). Adding a constant contact resistance \(R_c\) gives

\[
V_s=R_cI+R_0I(1-x^\beta)^{-1/\beta}.
\]

To differentiate the second term, write \(I=I_sx\). The product rule gives

\[
\frac{d}{dx}\left[x(1-x^\beta)^{-1/\beta}\right]
=(1-x^\beta)^{-1/\beta-1}\left[(1-x^\beta)+x^\beta\right].
\]

The last bracket is one, and therefore

\[
r=R_c+R_0(1-x^\beta)^{-1-1/\beta}.
\]

For \(\beta=1\), this is \(r=R_c+R_0(1-x)^{-2}\). At small current, \(r\simeq R_c+R_0(1+2x)\), so the droop starts linearly. As \(x\) approaches one, \(r\) diverges and \(g_m\) tends to zero as \((1-x)^2/R_0\). That limit belongs to the model. Close to \(I_s\), a real access region may hold extra injected charge, and the assumptions of fixed density and uniform field then fail.

## Numbers for a GaN channel

Take round model parameters: \(n=10^{13}\ \mathrm{cm^{-2}}\), \(\mu=1500\ \mathrm{cm^2/(V\,s)}\), \(v_s=1.5\times10^7\ \mathrm{cm/s}\), \(L=0.7\ \mathrm{\mu m}\) and \(R_c=0.30\) Ω mm. A barrier 20 nm thick with relative permittivity 9 has capacitance per area \(C=3.984\ \mathrm{mF/m^2}\). Since the ideal channel has charge \(CV_i\) per area moving at \(v_s\),

\[
g_0=Cv_s=598\ \mathrm{mS/mm}.
\]

The access region has \(I_s=2.40\) A/mm and \(R_0=0.291\) Ω mm. At vanishing current \(r=0.591\) Ω mm, and

\[
g_m=\frac{598}{1+0.598\times0.591}\simeq442\ \mathrm{mS/mm}.
\]

At \(I=1.6\) A/mm, \(x=1.6/2.403=0.666\). For \(\beta=1\),

\[
r=0.30+\frac{0.291}{(1-0.666)^2}\simeq2.91\ \Omega\,\mathrm{mm},
\]

\[
g_m=\frac{598}{1+0.598\times2.91}\simeq218\ \mathrm{mS/mm}.
\]

The same calculation at other currents gives:

| \(I\) (A/mm) | \(V_s/I\) (Ω mm) | \(r\) (Ω mm) | \(g_m\) (mS/mm) |
|---:|---:|---:|---:|
| 0.4 | 0.65 | 0.72 | 418 |
| 0.8 | 0.74 | 0.95 | 381 |
| 1.2 | 0.88 | 1.46 | 319 |
| 1.6 | 1.17 | 2.91 | 218 |

The fall from the low-current limit to 1.6 A/mm is 51% of the low-current value. With ohmic access, \(v=\mu E\), the result stays at 442 mS/mm throughout. The channel is the same in both cases, so the droop comes from the access region alone. These numbers are for constant temperature. At a drain voltage of 10 V, a steady 1.6 A/mm would dissipate 16 W/mm, and heating could not be ignored.

Putting \(V_s/I\) in place of \(r\) at 1.6 A/mm would give 352 mS/mm and miss more than half of the fall.

The size of the effect depends strongly on the velocity law. For \(\beta=2\), with all other parameters unchanged, \(g_m\) at 1.6 A/mm is 374 mS/mm, a fall of 15%. At this current the \(\beta=2\) law stays closer to ohmic behaviour. The mechanism survives the change of law, but a quantitative prediction needs the velocity–field curve of the actual access region.

## From a falling curve to a peak

With the ideal channel and a rising \(r\), \(g_m\) is largest at threshold. A peak at finite current can appear when the channel turns on gradually. To obtain such a channel without giving it any droop, let carriers under a gate of length \(L_g\) have mobility \(\mu\) until their velocity reaches \(v_s\) at the drain end. This piecewise law is a separate idealization from the smooth law used for the access region.

Let \(\psi\) be the channel potential relative to the source end and \(u\) its value at the drain end. The local charge per area is \(C(V_i-\psi)\). Integrating \(I=\mu C(V_i-\psi)\,d\psi/ds\) over the gate length, with \(s\) the position, gives

\[
IL_g=\mu C\left(V_iu-\frac{u^2}{2}\right).
\]

Velocity saturation at the drain end gives \(I=Cv_s(V_i-u)\). Define \(w=I/g_0\) and \(V_0=v_sL_g/\mu\). The second condition is \(u=V_i-w\), and substitution in the first yields

\[
V_0w=V_i(V_i-w)-\frac{(V_i-w)^2}{2}
=\frac{V_i^2-w^2}{2}.
\]

Hence \(V_i^2=w^2+2V_0w=(w+V_0)^2-V_0^2\), or

\[
I=g_0\left(\sqrt{V_i^2+V_0^2}-V_0\right),
\qquad
g_i=\frac{g_0V_i}{\sqrt{V_i^2+V_0^2}}.
\]

This \(g_i\) rises steadily towards \(g_0\). With constant \(r\), the relation \(1/g_m=1/g_i+r\) makes \(g_m\) rise steadily too, and there is no peak.

With rising \(r\), the peak is where \(d(1/g_i)/dI+dr/dI=0\). Since \(1/g_i=(w+V_0)/(g_0V_i)\) and \(dV_i/dw=(w+V_0)/V_i\),

\[
\frac{d}{dI}\frac1{g_i}
=\frac1{g_0^2}\left[\frac1{V_i}-\frac{(w+V_0)^2}{V_i^3}\right]
=-\frac{V_0^2}{g_0^2V_i^3}.
\]

For \(\beta=1\), the peak condition is therefore

\[
\frac{V_0^2}{g_0^2V_i^3}
=\frac{2R_0}{I_s(1-x)^3}.
\]

The left side falls with current and the right side rises, so there is one crossing. For \(L_g=0.2\ \mathrm{\mu m}\), \(V_0=0.20\) V. Solving the condition numerically by root finding places the peak at 0.30 A/mm, where \(g_m=412\) mS/mm and \(V_G=0.87\) V above threshold. Below this current the improving channel wins; above it the access region wins. At 1.6 A/mm the transconductance is again 218 mS/mm, because the channel is by then almost ideal.

## Separating access from channel

In this model the measured \(1/g_m\) is the sum \(1/g_i+r\), and one transfer curve cannot divide it. For example, let a device have ohmic access but a drooping channel,

\[
V_i=\frac{I}{g_0}+R_0\left(\frac{I}{1-x}-I\right),
\]

with \(R_0\) held at its value for \(L=0.7\ \mathrm{\mu m}\). At that access length, its total gate voltage at each current equals that of the original \(\beta=1\) device. The two transconductance curves coincide.

Changing \(L\) separates them. For the original device with the ideal channel,

\[
\left.\frac{\partial(1/g_m)}{\partial L}\right|_I
=\frac1{en\mu(1-x)^2}.
\]

This slope is 599 Ω at 0.4 A/mm and 3720 Ω at 1.6 A/mm. For the device with the drooping channel it is the ordinary sheet resistance, \(1/(en\mu)=416\) Ω, at both currents.

The comparison assumes devices that differ in access length alone. Within this model, which has no output conductance, a slope that rises with current shows that the access region is nonlinear. The rising slope does not identify the cause of that nonlinearity, nor does it exclude an additional droop in the channel, which in this model would add to \(1/g_m\) a part independent of \(L\). In a real device, output conductance can also make the slope rise with an ohmic access region, either when the channel droops or when the output conductance itself grows with current. Heating that lowers the access mobility as current rises could also increase the slope.

## What happens at radio frequency

The current-gain cutoff \(f_T\) responds differently, because it describes a gate driven by current rather than by voltage. Return to the ideal channel and add gate–source and gate–drain capacitances \(C_{gs}\) and \(C_{gd}\), and a constant drain resistance \(R_d\). Short the outer drain to the outer source for small signals.

Let \(v_{gs}\) be the internal gate–source signal. At low frequency, the drain current is \(i_d\simeq g_0v_{gs}\). It raises the internal source by \(rg_0v_{gs}\) and lowers the internal drain by \(R_dg_0v_{gs}\), so

\[
v_{gd}\simeq v_{gs}\left[1+g_0(r+R_d)\right].
\]

The gate current is \(i_g=j\omega(C_{gs}v_{gs}+C_{gd}v_{gd})\). Extrapolating the low-frequency gain \(|i_d/i_g|\), which varies as \(1/\omega\), to unity gives

\[
f_T=\frac{g_0}{2\pi\left[C_{gs}+C_{gd}+C_{gd}g_0(r+R_d)\right]}.
\]

In this circuit, source resistance enters through \(C_{gd}\) alone. If \(C_{gd}=0\), the gate current fixes \(v_{gs}\) whatever the value of \(r\), and \(f_T\) does not depend on it. Real devices give \(r\) two more ways in. An output conductance \(g_d\) adds \((C_{gs}+C_{gd})g_d(r+R_d)\) to the bracket, and a capacitance \(C_p\) from the gate to the outer source adds \(C_p(1+g_0r)\).

Take \(C_{gs}=CL_g=0.797\) pF/mm, \(C_{gd}=0.10\) pF/mm and \(R_d=0.80\) Ω mm. At 1.6 A/mm with \(\beta=1\), the bracket is

\[
0.797+0.10+0.10\times0.598\times(2.91+0.80)
\simeq1.12\ \mathrm{pF/mm},
\]

which gives \(f_T\simeq85\) GHz. With the low-current value of \(r\), the result is 97 GHz. The cutoff frequency falls by 12% while the terminal transconductance falls by 51%, each relative to its low-current value.

This contrast holds for fixed capacitances and fixed \(R_d\), and for signals slow enough that the access region follows its static voltage–current curve. The values of \(f_T\) above are extrapolated from such low frequencies and do not predict the gain near 85 GHz. Fixed \(R_d\) is a favourable case, because the drain access region carries the same current. If \(R_d\) is a 0.30 Ω mm contact plus 0.50 Ω mm of electron gas obeying the same \(\beta=1\) law, it reaches \(0.30+0.50/(1-0.666)^2\simeq4.8\) Ω mm at 1.6 A/mm, and the formula gives 70 GHz, a fall of 28%. With \(R_d\) fixed, \(g_d=30\) mS/mm alone raises the fall from 12% to 16%, and \(C_p=0.10\) pF/mm alone raises it to 20%. The size of the contrast therefore depends on the device. In this model, a strong droop in \(g_m\) caused by the source access region does not imply an equal loss of current-gain bandwidth. A droop in the channel's own transconductance is different. Dividing the numerator and denominator of \(f_T\) by \(g_0\) leaves the term \((C_{gs}+C_{gd})/g_0\) in the denominator, and this term grows as the channel's transconductance falls.
